**Steady-state Bloch line: derivative width and optimal microwave field**

For a homogeneous line with relaxation times T1 and T2, the peak-to-peak width of the absorption derivative is 2√(1+S)/(√3 γT2), where S = (γB1)²T1T2, γ is the magnitude of the gyromagnetic ratio and B1 is the amplitude of the rotating microwave field. The derivative amplitude is largest at S = 1/2, that is at B1 = 1/(γ√(2T1T2)). The program asserts that long-time evolution reaches the derived steady state, and that laboratory-frame integrations reproduce the absorption for a rotating field and, within 1%, for a linear one. It also asserts that widths, amplitudes and optimal fields found by numerical search agree with the formulas for three pairs of relaxation times. For T1 = 1 µs and T2 = 0.1 µs the output gives a low-power width of 65.6 µT and an optimal B1 of 12.7 µT, where the line is 1.22 times broader. The absorption signal My at the line centre (not the absorbed power) peaks at twice that microwave power. With explicit field modulation at 10 kHz the in-phase amplitude agrees with the slow limit to 0.07%, while at 100 kHz it is 6.7% larger.

## Program and output

```python
# Continuous-wave magnetic resonance of one homogeneous line (Bloch equations).
# Result under test, with S = (gamma B1)^2 T1 T2 and s = 1 + S:
#   absorption  My = M0 w1 T2 / (s + (delta T2)^2),  w1 = gamma B1
#   derivative peak-to-peak width      2 sqrt(s) / (sqrt(3) gamma T2)
#   derivative amplitude is maximal at B1 = 1 / (gamma sqrt(2 T1 T2))
# delta = gamma B - omega is the offset; B1 is the rotating-field amplitude.
# Units inside the program: time in us, field in uT, magnetization in M0.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

gamma = physical_constants["electron gyromag. ratio"][0] * 1e-12  # rad/(us uT)


def bloch_matrix(delta, w1, T1, T2):
    return np.array([[-1 / T2, delta, 0.0],
                     [-delta, -1 / T2, w1],
                     [0.0, -w1, -1 / T1]])


def steady(delta, w1, T1, T2):
    return np.linalg.solve(bloch_matrix(delta, w1, T1, T2),
                           np.array([0.0, 0.0, -1 / T1]))


def formula(delta, w1, T1, T2):
    den = 1 + (delta * T2)**2 + w1**2 * T1 * T2
    return np.array([w1 * delta * T2**2, w1 * T2, 1 + (delta * T2)**2]) / den


# Long-time evolution from an arbitrary start against the steady-state formula
for T1, T2 in [(1.0, 0.1), (0.7, 0.7), (2.0, 1.0)]:
    for x in (-1.7, 0.0, 0.6):
        for S in (0.01, 0.5, 4.0):
            delta, w1 = x / T2, np.sqrt(S / (T1 * T2))
            augmented = np.zeros((4, 4))
            augmented[:3, :3] = bloch_matrix(delta, w1, T1, T2)
            augmented[2, 3] = 1 / T1
            late = expm(augmented * 40 * T1) @ np.array([0.3, -0.2, -0.8, 1.0])
            assert np.allclose(late[:3], formula(delta, w1, T1, T2), atol=1e-9)


# Laboratory frame: rotating field, then linear field of twice the amplitude
def laboratory(linear):
    T1, T2, w1, delta, omega = 2.0, 1.0, 0.8, 0.7, 100.0

    def rhs(t, m):
        bx = w1 * np.cos(omega * t) * (2 if linear else 1)
        by = 0.0 if linear else -w1 * np.sin(omega * t)
        bz = omega + delta
        return [m[1] * bz - m[2] * by - m[0] / T2,
                m[2] * bx - m[0] * bz - m[1] / T2,
                m[0] * by - m[1] * bx - (m[2] - 1) / T1]

    period = 2 * np.pi / omega
    times = period * (480 + np.arange(64) / 64)
    sol = solve_ivp(rhs, (0, 481 * period), [0, 0, 1], method="DOP853",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    mx, my, _ = sol.y
    sine, cosine = np.sin(omega * times), np.cos(omega * times)
    my_rotating = np.mean(mx * sine + my * cosine)
    # mean of -M.dB/dt divided by omega B1
    power = np.mean(2 * mx * sine if linear else mx * sine + my * cosine)
    return my_rotating, power, formula(delta, w1, T1, T2)[1]


my_rot, _, my_expected = laboratory(False)
assert abs(my_rot / my_expected - 1) < 1e-4
my_lin, power_lin, _ = laboratory(True)
# counter-rotating part is neglected: corrections of order w1/omega = 0.008
assert abs(my_lin / my_expected - 1) < 0.01
assert abs(power_lin / my_expected - 1) < 0.01


# Derivative line from numerical solutions, slope taken per unit field
def static_slope(x, B1, T1, T2):
    h = 1e-3
    up = steady((x + h) / T2, gamma * B1, T1, T2)[1]
    down = steady((x - h) / T2, gamma * B1, T1, T2)[1]
    return (up - down) / (2 * h) * gamma * T2


def modulated_slope(x, B1, T1, T2, frequency, Bm=1.0, K=3):
    """In-phase first harmonic of My divided by the modulation amplitude Bm.
    Periodic solution by Fourier harmonics -K..K; frequency in MHz."""
    wm, n = 2 * np.pi * frequency, 2 * K + 1
    coupling = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 0]]) * gamma * Bm / 2
    big = np.kron(np.eye(n), bloch_matrix(x / T2, gamma * B1, T1, T2))
    big = big + np.kron(np.eye(n, k=1) + np.eye(n, k=-1), coupling)
    big = big - 1j * wm * np.kron(np.diag(np.arange(-K, K + 1)), np.eye(3))
    source = np.zeros(3 * n, complex)
    source[3 * K + 2] = -1 / T1
    harmonics = np.linalg.solve(big, source).reshape(n, 3)
    return 2 * harmonics[K + 1, 1].real / Bm


def peaks(slope, *args):
    """Peak-to-peak width (uT) and amplitude (M0 per uT)."""
    T2 = args[2]
    opts = {"xatol": 1e-8}
    low = minimize_scalar(lambda x: slope(x, *args), bounds=(0.05, 6),
                          method="bounded", options=opts)
    high = minimize_scalar(lambda x: -slope(x, *args), bounds=(-6, -0.05),
                           method="bounded", options=opts)
    return (low.x - high.x) / (gamma * T2), -high.fun - low.fun


def best_B1(slope, T1, T2, *extra):
    scale = 1 / (gamma * np.sqrt(T1 * T2))
    found = minimize_scalar(
        lambda r: -peaks(slope, r * scale, T1, T2, *extra)[1],
        bounds=(0.1, 2.5), method="bounded", options={"xatol": 1e-7})
    return found.x * scale


def width_formula(B1, T1, T2):
    s = 1 + (gamma * B1)**2 * T1 * T2
    return 2 * np.sqrt(s) / (np.sqrt(3) * gamma * T2)


def amplitude_formula(B1, T1, T2):
    s = 1 + (gamma * B1)**2 * T1 * T2
    return 3 * np.sqrt(3) / 4 * gamma**2 * B1 * T2**2 / s**1.5


for T1, T2 in [(1.0, 0.1), (0.5, 0.5), (3.0, 0.2)]:
    optimum = best_B1(static_slope, T1, T2)
    assert abs(optimum * gamma * np.sqrt(2 * T1 * T2) - 1) < 1e-4
    for factor in (0.1, 1.0, 2.0):
        width, amplitude = peaks(static_slope, factor * optimum, T1, T2)
        # finite-difference slope has relative error of order 1e-6
        assert abs(width / width_formula(factor * optimum, T1, T2) - 1) < 1e-4
        assert abs(amplitude / amplitude_formula(factor * optimum, T1, T2)
                   - 1) < 1e-4
    top = peaks(static_slope, optimum, T1, T2)[1]
    assert abs(top / (gamma * T2 / 2 * np.sqrt(T2 / T1)) - 1) < 1e-4

# Worked example
T1, T2, frequency_GHz = 1.0, 0.1, 9.5
B_res = 2 * np.pi * frequency_GHz * 1e3 / gamma
B_opt = best_B1(static_slope, T1, T2)
scale = 1 / (gamma * np.sqrt(T1 * T2))
B_abs = scale * minimize_scalar(
    lambda r: -steady(0.0, gamma * r * scale, T1, T2)[1],
    bounds=(0.1, 3), method="bounded", options={"xatol": 1e-8}).x
assert abs((B_abs / B_opt)**2 - 2) < 1e-3

print(f"gamma = {gamma * 1e12:.5e} rad/(s T)")
print(f"T1 = {T1:.3f} us, T2 = {T2:.3f} us")
print(f"microwave frequency = {frequency_GHz:.2f} GHz")
print(f"resonance field = {B_res / 1e3:.2f} mT")
print(f"low-power limit of width = {width_formula(0, T1, T2):.3f} uT")
print(f"optimal B1, derivative = {B_opt:.3f} uT")
print(f"optimal B1, absorption at centre = {B_abs:.3f} uT")
print(f"power ratio absorption/derivative optimum = {(B_abs/B_opt)**2:.4f}")
print("B1 (uT), S, width (uT), amplitude (M0 per mT):")
for B1 in (1.0, 4.0, B_opt, B_abs, 30.0):
    width, amplitude = peaks(static_slope, B1, T1, T2)
    S = (gamma * B1)**2 * T1 * T2
    print(f"  {B1:7.3f}  {S:7.4f}  {width:8.3f}  {amplitude * 1e3:7.4f}")

# Relaxation times recovered from simulated readings
width_low = peaks(static_slope, 1.0, T1, T2)[0]
width_opt, amp_opt = peaks(static_slope, B_opt, T1, T2)
T2_low = 2 / (np.sqrt(3) * gamma * width_low)
T2_wrong = 2 / (np.sqrt(3) * gamma * width_opt)
T1_read = 1 / (2 * gamma**2 * B_opt**2 * T2_low)
assert abs(T2_low / T2 - 1) < 0.01 and abs(T1_read / T1 - 1) < 0.01
assert abs(T2_wrong / T2 - np.sqrt(2 / 3)) < 1e-4
print(f"width at optimum / low-power limit = "
      f"{width_opt / width_formula(0, T1, T2):.4f}")
print(f"T2 from width at B1 = 1 uT: {T2_low * 1e3:.2f} ns")
print(f"T1 from optimal B1 and that T2: {T1_read:.4f} us")
print(f"T2 from uncorrected width at optimum: {T2_wrong * 1e3:.2f} ns")

# Explicit field modulation: slow case agrees, faster case deviates
deviation = {}
print("modulation amplitude = 1.0 uT")
for f_MHz in (0.01, 0.1):
    amp = peaks(modulated_slope, B_opt, T1, T2, f_MHz)[1]
    shifted = best_B1(modulated_slope, T1, T2, f_MHz)
    deviation[f_MHz] = abs(amp / amp_opt - 1)
    print(f"modulation {f_MHz * 1e3:.0f} kHz: "
          f"omega_m T1 = {2 * np.pi * f_MHz * T1:.4f}")
    print(f"  in-phase amplitude / slow limit = {amp / amp_opt:.4f}")
    print(f"  optimal B1 = {shifted:.3f} uT")
    if f_MHz == 0.01:
        assert abs(shifted / B_opt - 1) < 0.01
assert deviation[0.01] < 0.01
assert deviation[0.1] > 0.02

print("no test failed")
```

It prints:

```
gamma = 1.76086e+11 rad/(s T)
T1 = 1.000 us, T2 = 0.100 us
microwave frequency = 9.50 GHz
resonance field = 338.98 mT
low-power limit of width = 65.576 uT
optimal B1, derivative = 12.699 uT
optimal B1, absorption at centre = 17.959 uT
power ratio absorption/derivative optimum = 2.0000
B1 (uT), S, width (uT), amplitude (M0 per mT):
    1.000   0.0031    65.678   0.4009
    4.000   0.0496    67.183   1.4983
   12.699   0.5000    80.314   2.7842
   17.959   1.0000    92.738   2.5574
   30.000   2.7906   127.672   1.6373
width at optimum / low-power limit = 1.2247
T2 from width at B1 = 1 uT: 99.85 ns
T1 from optimal B1 and that T2: 1.0015 us
T2 from uncorrected width at optimum: 81.65 ns
modulation amplitude = 1.0 uT
modulation 10 kHz: omega_m T1 = 0.0628
  in-phase amplitude / slow limit = 1.0007
  optimal B1 = 12.706 uT
modulation 100 kHz: omega_m T1 = 0.6283
  in-phase amplitude / slow limit = 1.0673
  optimal B1 = 13.338 uT
no test failed
```
